# How Interface Roughness Raises the Capacitance of a Two-Layer Gate Dielectric

A gate dielectric consists of 1 nm of silicon dioxide under 2 nm of an oxide of relative permittivity 20. If the interface between them undulates slowly with an rms height of 0.2 nm, while the total thickness stays at 3 nm, the mean capacitance is, to leading order in the height, 1.3 percent above that of the flat stack with the same mean layers. At this order the relative gain is

$$\frac{\langle C\rangle-C_0}{C_0}=x^2,\qquad x=\frac{a\sigma}{D},\qquad D=\frac{t_1}{k_1}+\frac{t_2}{k_2},\qquad a=\frac1{k_1}-\frac1{k_2}.$$

Here $t_1=1$ nm and $k_1=3.9$ describe the silicon dioxide, $t_2=2$ nm and $k_2=20$ the upper oxide, and $\sigma$ is the rms height. Capacitances are per unit area, and angle brackets denote an average over the plane. The outer faces are flat equipotentials, and "slowly" means over lateral distances much longer than the layer thicknesses.

## Back of the envelope

The flat stack is two capacitors in series, so $C_0=\varepsilon_0/D$ with

$$D=\frac{1}{3.9}+\frac{2}{20}=0.2564+0.1000=0.3564\ \text{nm},\qquad C_0=2.484\ \mu\text{F/cm}^2 .$$

Where the interface rises by $h$, a thickness $h$ of upper oxide is replaced by silicon dioxide, and $D$ grows by $ah$ with $a=0.2564-0.0500=0.2064$. One rms height changes $D$ by $0.2064\times0.2=0.0413$ nm, so $x=0.0413/0.3564=0.116$.

Let half the area have $h=+\sigma$ and half $h=-\sigma$. The relative capacitances are $1/1.116=0.896$ and $1/0.884=1.131$. Their mean is 1.0136: the thin places gain more than the thick places lose, because capacitance is a convex function of $D$.

## Slow roughness

Let $h$ have zero mean. When it varies slowly, the field is nearly vertical and each column of the stack acts as a separate capacitor in parallel with the others:

$$C(h)=\frac{\varepsilon_0}{D+ah}=\frac{C_0}{1+y},\qquad y=\frac{ah}{D}.$$

Multiplying out by $1+y$ confirms the identity

$$\frac1{1+y}=1-y+y^2-y^3+\frac{y^4}{1+y}.$$

On averaging, $\langle y\rangle=0$ and $\langle y^2\rangle=x^2$. With skewness $S=\langle h^3\rangle/\sigma^3$ and $K=\langle h^4\rangle/\sigma^4$,

$$\frac{\langle C\rangle}{C_0}-1=x^2-Sx^3+Kx^4-\dots$$

The leading term is $0.1158^2=1.34$ percent, which takes the mean capacitance to 2.518 µF/cm².

The next terms depend on the shape of the height distribution. A sinusoid of rms $\sigma$ has $y=p\cos\theta$ with $p=\sqrt2\,x$. Substituting $t=\tan(\theta/2)$ gives

$$\frac1\pi\int_0^\pi\frac{d\theta}{1+p\cos\theta}=\frac2\pi\int_0^\infty\frac{dt}{(1+p)+(1-p)t^2}=\frac1{\sqrt{1-p^2}},$$

so the gain is $1/\sqrt{1-2x^2}-1=1.37$ percent. For a Gaussian, $S=0$ and $K=3$, and the first two terms give 1.40 percent. An unlimited Gaussian would include heights outside the stack, and the average of $1/(1+y)$ would diverge at $y=-1$. Cutting the distribution at ±0.80 nm, with the rms kept at 0.2 nm, gives 1.40 percent by direct averaging. Skewness matters more: if one fifth of the area has $h=0.4$ nm and the rest $h=-0.1$ nm, the rms is unchanged, $S=1.5$, and the gain falls to 1.16 percent.

The condition of fixed total thickness is essential to the number. If the upper oxide instead follows the interface with its own thickness unchanged, the slope $a$ is replaced by $1/k_1$. The leading term becomes $(0.2/3.9/0.3564)^2=2.07$ percent, and the cut Gaussian gives 2.21 percent.

## Roughness of finite wavelength

To see how slow is slow enough, the field must be allowed to bend. Let the lower plate be at potential 0, the upper plate at $V$, and $h=A\cos qX$, with $X$ the lateral coordinate. Define the vertical flux $P=\varepsilon_0k\,\partial_z\phi$, which is minus the vertical displacement. In the flat stack it is uniform, $P_0=C_0V$, and the potential gradients are $F_i=P_0/(\varepsilon_0k_i)$.

**An exact relation for the capacitance.** Let $\phi_0,\varepsilon_{\rm f}$ belong to the flat stack and $\phi,\varepsilon_{\rm r}$ to the rough one. Both potentials take the same values on the plates. Integrating by parts, with no free charge inside, gives per unit area

$$\Big\langle\!\int\!\varepsilon_{\rm r}\nabla\phi\cdot\nabla\phi_0\,dz\Big\rangle=CV^2,\qquad \Big\langle\!\int\!\varepsilon_{\rm f}\nabla\phi_0\cdot\nabla\phi\,dz\Big\rangle=C_0V^2 .$$

Their difference involves only the strip where the materials differ. For $h>0$ the strip is silicon dioxide in the rough stack and upper oxide in the flat one, so the integrand is

$$\varepsilon_0(k_1-k_2)\,F_2\,\partial_z\phi=\varepsilon_0(k_1-k_2)\frac{P_0}{\varepsilon_0k_2}\frac{P}{\varepsilon_0k_1}=-\frac{aP_0P}{\varepsilon_0}.$$

For $h<0$ the materials are exchanged and the integrand changes sign, but so does $h$. Both cases are therefore covered by

$$(C-C_0)V^2=-\frac{aP_0}{\varepsilon_0}\Big\langle\int_{t_1}^{t_1+h}P\,dz\Big\rangle .$$

To second order in $h$ the integral is $h(P_0+P_1)$, where $P_1$ is the first-order change of flux at the interface. Since $\langle h\rangle=0$, only $\langle hP_1\rangle$ is needed.

**The first-order flux.** The change of potential obeys Laplace's equation and vanishes on both plates. It is $\alpha\sinh(qz)\cos qX$ below the interface and $\beta\sinh[q(t_1+t_2-z)]\cos qX$ above. Write $s_i=\sinh qt_i$ and $c_i=\cosh qt_i$. Continuity of the potential at the displaced interface, and of the flux, require to first order

$$F_1A+\alpha s_1=F_2A+\beta s_2,\qquad k_1\alpha c_1=-k_2\beta c_2 .$$

The tilt of the interface multiplies a lateral field that is itself first order, so it does not enter here. Eliminating $\beta=-k_1c_1\alpha/(k_2c_2)$ gives

$$k_1c_1\alpha\,\Sigma=(F_2-F_1)A=-\frac{aP_0A}{\varepsilon_0},\qquad \Sigma=\frac{\tanh qt_1}{k_1}+\frac{\tanh qt_2}{k_2}.$$

Hence $P_1=\varepsilon_0k_1qc_1\alpha\cos qX=-aP_0qh/\Sigma$. Flux avoids the places where the silicon dioxide is thick. Inserting this, and dividing by $C_0V^2=P_0^2D/\varepsilon_0$,

$$\frac{C-C_0}{C_0}=x^2g(q),\qquad g(q)=\frac{Dq}{\Sigma}.$$

**Two limits.** For small $q$, $\tanh u\approx u-u^3/3$ gives

$$g\approx1+Bq^2,\qquad B=\frac{t_1^3/k_1+t_2^3/k_2}{3D}=\frac{0.256+0.400}{1.069}=0.614\ \text{nm}^2 .$$

The slow result is recovered. In this approximation the correction reaches 10 percent of the gain at a wavelength of $2\pi\sqrt{B/0.1}=15.6$ nm; the full $g(q)$ reaches 1.10 at about 15 nm. When $q$ times each thickness is large, both hyperbolic tangents tend to 1 and $g\approx Dq/(1/k_1+1/k_2)$, which grows in proportion to $q$. This second limit also needs $q\sigma\ll1$, since the expansion assumes gentle slopes.

A finite-element solution of Laplace's equation for a sinusoid of rms 0.2 nm gives gains of 1.37, 1.45 and 2.03 percent at wavelengths of 300, 20 and 6 nm. At 6 nm, $g=1.50$ and the second-order formula gives 2.01 percent.

For random roughness, different wavevectors do not mix in $\langle hP_1\rangle$, so $g$ is averaged over the power spectrum. With height correlation $e^{-r^2/\Lambda^2}$ the normalized weight is $\tfrac12\Lambda^2q\,e^{-q^2\Lambda^2/4}\,dq$. The second-order gain is 1.37 percent for $\Lambda=10$ nm and 1.91 percent for $\Lambda=2$ nm.

**Bounds.** For any divergence-free trial flux of mean $Q$, Thomson's principle states that $\langle\int P^2/\varepsilon\,dz\rangle\ge Q^2/C$. Take the vertical flux $P=C(h)V$ in each column. The left side is $\langle C(h)\rangle V^2$ and $Q=\langle C(h)\rangle V$, so $C\ge\langle C(h)\rangle$. The slow result is thus a floor for a given height distribution, whatever the lateral pattern.

A trial potential depending only on $z$ gives, by Dirichlet's principle, $CV^2\le\int\bar\varepsilon(z)\phi'^2dz$, where $\bar\varepsilon$ is the permittivity averaged over the plane at height $z$. The best such potential has $\bar\varepsilon\phi'$ constant, so $C\le1/\int dz/\bar\varepsilon$. For the cut Gaussian this ceiling lies 11.7 percent above $C_0$.

## Silicon in series

On a transistor the lower plate is an electron layer in silicon, not a metal. With $n$ electrons per area and chemical potential $\mu$ measured from the band edge at the surface, the gate voltage changes by $dV=e\,dn/C+d\mu/e$. This adds $D_s=(\varepsilon_0/e^2)\,d\mu/dn$ to $D$.

One part of $D_s$ comes from the width of the layer. Take the envelope $z e^{-bz/2}$, with $z$ now the depth into silicon, $m$ the mass normal to the surface and $\varepsilon_s=k_s\varepsilon_0$. The fraction of electrons deeper than $z$ is $e^{-u}(1+u+u^2/2)$ with $u=bz$. The field is proportional to this fraction, whose square integrates to $33/(16b)$. The energy per area is

$$E=n\frac{\hbar^2b^2}{8m}+\frac{33e^2n^2}{32\varepsilon_sb}.$$

Setting $\partial E/\partial b=0$ gives $b^3=33me^2n/(8\varepsilon_s\hbar^2)$. The second term is then twice the first, so $E=99e^2n^2/(64\varepsilon_sb)$, which varies as $n^{5/3}$. Its second derivative is $\tfrac{10}{9}E/n^2$, and the width part of $D_s$ is $55/(32k_sb)$.

The other part comes from filling the subband. With $N$ states per area and energy, $n=NkT\ln(1+e^{\mu/kT})$, where $\mu$ is here measured from the subband bottom and $k$ in $kT$ is Boltzmann's constant. Differentiating gives $dn/d\mu=N(1-e^{-n/NkT})$.

For 0.7 V across the dielectric at 300 K, $n=1.1\times10^{13}$ cm⁻². With $k_s=11.7$, normal mass $0.916\,m_e$, and two valleys of in-plane mass $0.19\,m_e$, the two parts are about 0.07 and 0.04 nm. The total series length becomes about 0.47 nm, and the slow Gaussian gain drops from 1.4 to about 0.8 percent. This estimate keeps only the lowest subband, omits depletion charge, and holds $D_s$ constant along the plane. In fact $D_s$ is smaller where the dielectric is thin in the electrical sense and the electron layer is denser, which raises the gain at fixed gate voltage to 0.93 percent in this model. A self-consistent Hartree calculation with both valley ladders, higher subbands and a depletion charge of 1 to $3\times10^{12}$ cm⁻² gives $D_s\approx0.106$ nm and a gain of 0.98 percent.

## Comparison with a real gate stack

The parameters are roughly typical of hafnium oxide on silicon with a thin oxide interlayer; the equivalent silicon dioxide thickness is 1.39 nm. Such a device has silicon, not metal, below the dielectric, which lowers the gain to between about 0.8 and 1 percent. A correlation length of 2 nm acts the other way, to 1.9 percent with metal plates. An interlayer permittivity of 5 instead of 3.9 gives 1.0 percent. A roughness smaller than an atomic layer also strains the use of bulk permittivities, an error not estimated here.

The gain equals that from thinning the silicon dioxide by $x^2D/a=0.023$ nm at fixed total thickness. If the thicknesses vary separately, an error of about 0.02 nm in the silicon dioxide or 0.1 nm in the upper oxide changes the capacitance by as much, so detecting the gain by comparison with the flat-stack formula would require both mean thicknesses to be known better than that.

Roughness affects other properties more strongly. With 0.7 V held across the dielectric, the silicon dioxide field rises from 5.0 MV/cm in the flat stack to 6.6 MV/cm where $h=-2\sigma$, against a rough breakdown scale of 10 MV/cm. At a fixed gate voltage, silicon in series takes up part of the change and makes this rise smaller. The tunnelling factor $\exp(-2\int\kappa\,dz)$, with $\kappa$ the local decay constant, was averaged over the same Gaussian, using rough barriers of 3.1 and 1.5 eV and masses of 0.50 and $0.17\,m_e$. Roughness multiplies this factor by roughly 3 when the electron density and subband energy are kept at their flat values. The thin places also hold more electrons at a higher energy; with 0.7 V held across the dielectric everywhere, this raises the increase in current to about 6, and other plausible barriers and masses give between about 2.5 and 8. The electron wave decays faster in the silicon dioxide, where both the barrier and the tunnelling mass are larger. Where that layer is thin the total decay is weaker, and where it is thick the reverse happens; because the factor is exponential, the thin places gain more than the thick places lose. With a crude attempt rate and these inputs, the conductance at 1 MHz is of the same order as $\omega C$. The ratio depends exponentially on the barriers and masses: plausible values for the upper oxide move it from about 0.01 (barrier 2.0 eV, mass $0.3\,m_e$) to about 20 (barrier 1.5 eV, mass $0.11\,m_e$). Whether leakage disturbs a capacitance measurement must therefore be checked on the actual stack. The numerical output lists the remaining inputs.

## Calculated quantities

```
SiO2 mean thickness: 1.0 nm, permittivity 3.9
upper oxide mean thickness: 2.0 nm, permittivity 20.0
rms roughness: 0.20 nm
series length D: 0.35641 nm
slope a: 0.20641 (dimensionless)
relative rms x: 0.11583
equivalent SiO2 thickness: 1.390 nm
flat capacitance: 2.4843 uF/cm2
mean capacitance, leading order: 2.5176 uF/cm2
mean capacitance, Gaussian: 2.5190 uF/cm2
gain, leading order: 1.342 %
gain, sinusoid, slow limit: 1.369 %
gain, cut Gaussian: 1.399 %
Gaussian height cut: +/-0.800 nm
gain, two-level, skewness 1.50: 1.156 %
gain, upper oxide of fixed thickness: 2.213 %
gain, field solution, 300 nm wave: 1.370 %
gain, field solution, 6 nm wave: 2.035 %
gain, field solution, 20 nm wave: 1.452 %
gain, field solution, 60 nm wave: 1.379 %
small-q coefficient of g: 0.6139 nm2
wavelength for 10 % larger gain: 15.6 nm
second-order gain, corr. length 2 nm: 1.914 %
second-order gain, corr. length 10 nm: 1.373 %
upper bound on gain, sinusoid: 10.62 %
upper bound on gain, Gaussian: 11.66 %
dielectric voltage: 0.70 V
temperature: 300 K
silicon permittivity: 11.7
silicon masses: 0.916 and 0.19 m_e
valleys in lowest ladder: 2
electron density: 1.085e+13 cm^-2
variational parameter b: 2.027 nm^-1
mean electron depth 3/b: 1.480 nm
silicon width term: 0.0725 nm
silicon density-of-states term: 0.0375 nm
gain with silicon in series: 0.803 %
gain if SiO2 permittivity is 5.0: 1.031 %
mean-stack SiO2 field: 5.04 MV/cm
SiO2 field at h = -2 sigma: 6.55 MV/cm
mean-stack upper-oxide field: 0.98 MV/cm
rough barriers: 3.1 and 1.5 eV
rough tunnelling masses: 0.50 and 0.17 m_e
subband energy: 0.214 eV
rough attempt rate: 5.2e+13 s^-1
WKB transmission, flat: 7.26e-09
rough leakage, flat: 6.5e-01 A/cm2
leakage multiplied by roughness: 2.85
rough loss G/(omega C) at 1 MHz: 7.8e-01
```
